GaP on Si(001): which single change makes a non-wetting film wet?

The question

I deposit GaP on Si(001) in a model where the film does not wet the substrate: at equilibrium all the GaP sits in islands on bare silicon. I change one parameter at a time and ask what happens to the equilibrium wetting-layer thickness h_w. Does it move, in which direction, and by how much? The candidates are the misfit, the interface energy, the strain relaxation in the islands and the range of the interface forces.

Model and conventions

γf is the surface energy of the film, γi the energy of the film/substrate interface and γs the surface energy of the bare substrate, all per area and independent of strain. I combine them as

D = γf + γi − γs.

The misfit f is the in-plane strain of a film that matches the substrate. The substrate is rigid and the film linearly elastic. With in-plane strains f, f and normal strain e, the elastic energy density is

w = ½ C11 (2f² + e²) + C12 (f² + 2fe).

The free surface lets e adjust, so ∂w/∂e = C11 e + 2 C12 f = 0 and e = −2 C12 f/C11. Inserting this gives

w = M f², M = C11 + C12 − 2 C12²/C11.

A uniform layer of thickness h then has the energy per area

E(h) = M f² h + D (1 − exp(−h/z)),

measured from the bare substrate plus the same amount of unstrained bulk GaP. The length z states how quickly the full value of D builds up with thickness, which I treat as continuous.

The deposit has volume H per area. A part h forms the layer and the rest, H − h, forms islands that relax a fraction R of the strain energy, with 0 < R ≤ 1. I take islands of fixed shape and let their size L grow. At fixed total volume, their surface and interface terms and the area they cover fall as 1/L, so in this limit an island costs (1 − R) M f² per volume. The total is

G(h) = E(h) + (1 − R) M f² (H − h).

The criterion

I write p = R M f² for the strain energy per volume that a piece of layer saves by joining an island. Then

G′(h) = p + (D/z) exp(−h/z).

A positive G′ means that the layer lowers the total energy by feeding the islands. There are three cases, for p > 0:

• D > 0. Both terms are positive at every h. The minimum is at h = 0: islands on bare substrate.
• D < 0 with |D| ≤ zp. The wetting term is too weak to make G′ negative anywhere. Again h_w = 0.
• D < 0 with |D| > zp. G′ starts negative and crosses zero once, and G″ = (|D|/z²) exp(−h/z) is positive, so the crossing is a minimum:

h_w = z ln(|D| / (z R M f²)).

This holds for H > h_w. With less material, the whole deposit stays in the layer.

Starting point

For GaP I use the compiled values C11 = 140 GPa and C12 = 62 GPa (Råsander 2015), which give M = 147 GPa. The remaining parameters are assumed: f = 0.4 %, z = 0.3 nm, R = 0.6, γf = 1.1 J/m², γi = 0.4 J/m² and γs = 1.3 J/m². The thicknesses below therefore belong to the model. The deposit is H = 5 nm.

These inputs give D = 0.200 J/m², p = 1.41 × 10⁶ J/m³ and zp = 4.24 × 10⁻⁴ J/m². D is positive, so h_w = 0.

There is a trap here. If I put |D| into the logarithm without looking at its sign, I get 1.85 nm. That is no wetting layer. For D > 0 it is the thickness at which the two terms of G′ are equal, so G′ = 2p there and the layer still feeds the islands.

Predictions by reasoning

Change 1: remove the misfit, f → 0. It is tempting to blame the islands on strain and expect a flat film once the strain is gone. But G′ has two positive terms, and this change deletes one of them. The other keeps its sign. I predict no change in h_w.

Change 2: lower γi by 0.1 J/m². This acts on D directly, in the right direction, but the cut is smaller than D. The sign of D survives, so h_w should stay at zero. The drive towards islands should weaken by about half, because D is halved.

Change 3: lower γi by 0.3 J/m² instead. Now D turns negative and its magnitude exceeds zp. A wetting layer must appear. Raising γs or lowering γf by the same amount would do the same, since the three energies enter through D alone.

I call the state after change 3 the wetted state, and start the next three changes from it, again one at a time.

Change 4: double f. The strain energy goes up fourfold, so islands become more attractive and the layer must thin. The logarithm turns the factor 4 into a fixed loss of z ln 4, whatever the starting thickness, as long as a layer remains.

Change 5: halve R. Islands now save half as much strain energy. The layer thickens by z ln 2.

Change 6: double z. Two effects compete. The wetting force reaches further, but its initial strength |D|/z is halved. The difference between the new and old thickness is

2z ln(|D|/(2zp)) − z ln(|D|/(zp)) = z ln(|D|/(4zp)).

So the layer thickens if |D| > 4zp, and thins or vanishes if |D| is between zp and 4zp. In the wetted state |D|/(zp) = 236, so I expect a thicker layer. It should be less than twice as thick, because the new thickness is 2h_w − 2z ln 2.

Calculation

Change 1. At f = 0, G′ = (D/z) exp(−h/z), which is positive at every finite h. Hence h_w = 0 before and after. What does change is the drive. At h = 0 it starts from p + D/z = 6.68 × 10⁸ J/m³ and loses the share p/(p + D/z) = 0.211 %. At h = 1.85 nm, the thickness from the trap above, it loses half. Strain relief therefore matters more for a thick layer than for the first material on the surface, but in neither place does it reverse the sign.

Change 2. D falls to 0.100 J/m² and h_w remains zero. The drive at h = 0 falls to 50.1 % of its starting value. The drive has responded strongly while the equilibrium thickness has not responded at all.

Change 3. D becomes −0.100 J/m², and

h_w = z ln(|D|/(zp)) = 1.64 nm.

The islands keep H − h_w = 3.36 nm of the deposit, expressed as volume per area.

Where between changes 2 and 3 does the layer appear? The cut in γi must exceed D + zp = 0.2004 J/m², with D the starting value. From there a further cut of (e − 1)zp = 7.28 × 10⁻⁴ J/m², where e is now the base of natural logarithms, already brings h_w up to z. The thickness responds steeply just past the threshold and logarithmically beyond it.

Change 4. With f doubled, h_w = 1.22 nm, a loss of 0.416 nm. The layer would vanish at

f_c = √(|D|/(z R M)) = 6.15 %,

if linear elasticity and the other parameters are kept up to that strain. In the opposite direction, f → 0 makes G′ negative at every h in the wetted state, and the whole deposit spreads into the layer. The same change that did nothing to h_w in the non-wetting state now removes the islands.

Change 5. With R halved, h_w = 1.85 nm, a gain of 0.208 nm.

Change 6. With z doubled, h_w = 2.86 nm, a gain of 1.22 nm. The layer is 1.75 times as thick as before, less than double, as predicted.

Summary of responses

From the non-wetting start, h_w = 0:
1. f → 0: h_w stays 0
2. γi down by 0.1 J/m²: h_w stays 0
3. γi down by 0.3 J/m²: h_w rises to 1.64 nm

From the wetted state, h_w = 1.64 nm:
4. f doubled: h_w falls to 1.22 nm
5. R halved: h_w rises to 1.85 nm
6. z doubled: h_w rises to 2.86 nm

All these thicknesses are below H, so the premise of coexisting islands holds in the wetted cases.

An energy check

A stationary point could still be the wrong one, so I compare the wetted state with bare silicon carrying all the GaP in islands. At h_w the exponential satisfies |D| exp(−h_w/z) = zp, and therefore

G(0) − G(h_w) = |D| − zp − p h_w = 0.0973 J/m².

The difference is positive: the layer lowers the energy. Its strain cost relative to islands, p h_w = 0.00231 J/m², is smaller than the gain.

Answer

In the non-wetting state I have to change the sign of D, and by more than the margin zp. Removing the misfit cannot do it. Once D < −zp, misfit and relaxation set the thickness through a logarithm: doubling f costs 2z ln 2 while a layer remains, and halving R gains z ln 2.